# How Long Does a Thermal Spike in Silicon Stay Hot?: a program that tests the result

```python
"""Diffusive lifetime of an ion-induced thermal spike.

Result under test: where Fourier's law holds with constant heat capacity c per
volume and constant diffusivity D, and without latent heat, deposited heat E
cannot keep any point above a temperature rise Delta longer than
    t_max = (E/(c*Delta))**(2/3) / (4*pi*D),
and a Gaussian source of standard deviation sigma per axis lasts
    t_life = t_max - sigma**2/(2*D).
Temperatures are energies (k_B = 1). Units: eV, angstrom, picosecond.
The independent road is a finite-volume solution of the radial heat equation,
written for the enthalpy density h: dh/dt = Laplacian of F(h).
The material parameters are round model inputs.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad

ATOM_DENSITY = 0.05          # 1/angstrom^3
HEAT_CAPACITY = 3 * ATOM_DENSITY
MELT_RISE = 0.12             # eV
LATENT_PER_ATOM = 0.5        # eV
SOUND_SPEED = 80.0           # angstrom/ps
D_LOW, D_HIGH = 100.0, 1000.0  # angstrom^2/ps
ENERGY, SIGMA = 1000.0, 10.0   # eV, angstrom
MELT_DENSITY = HEAT_CAPACITY * MELT_RISE


def longest_time(energy, diffusivity):
    volume = energy / MELT_DENSITY
    return volume ** (2 / 3) / (4 * np.pi * diffusivity)


def gaussian_life(energy, sigma, diffusivity):
    return longest_time(energy, diffusivity) - sigma**2 / (2 * diffusivity)


def simulated_time(shape, energy, potential, d_max,
                   threshold=MELT_DENSITY, dr=0.5, r_max=150.0):
    """Time until the largest enthalpy density falls to the threshold."""
    faces = np.arange(0.0, r_max + dr / 2, dr)
    centres = (faces[1:] + faces[:-1]) / 2
    volumes = 4 * np.pi / 3 * np.diff(faces**3)
    areas = 4 * np.pi * faces[1:-1] ** 2
    h = np.asarray(shape(centres), dtype=float)
    h *= energy / np.sum(h * volumes)
    inward_flow = np.zeros(len(faces))
    dt = 0.2 * dr**2 / d_max
    time, peak = 0.0, h.max()
    assert peak > threshold, "source never reaches the threshold"
    while peak > threshold:
        old_peak = peak
        inward_flow[1:-1] = areas * np.diff(potential(h)) / dr
        h = h + dt * np.diff(inward_flow) / volumes
        peak = h.max()
        time += dt
        assert time < 50.0, "no cooling within the allowed time"
    assert abs(np.sum(h * volumes) / energy - 1) < 1e-9
    return time - dt + dt * (old_peak - threshold) / (old_peak - peak)


def gaussian(sigma):
    return lambda r: np.exp(-r**2 / (2 * sigma**2))


def constant_d(h):
    return D_LOW * h


# Gaussian lifetime, including a change of width and of energy.
# The 1 percent tolerance covers the finite radial grid.
simulated = {}
for energy, sigma in [(ENERGY, SIGMA), (ENERGY, 5.0), (8000.0, 20.0)]:
    simulated[energy, sigma] = simulated_time(
        gaussian(sigma), energy, constant_d, D_LOW)
    formula = gaussian_life(energy, sigma, D_LOW)
    assert abs(simulated[energy, sigma] / formula - 1) < 0.01

# Time for the centre to lose half of its initial temperature rise.
peak_density = ENERGY / (2 * np.pi * SIGMA**2) ** 1.5
half_formula = (2 ** (2 / 3) - 1) * SIGMA**2 / (2 * D_LOW)
half_simulated = simulated_time(gaussian(SIGMA), ENERGY, constant_d,
                                D_LOW, threshold=peak_density / 2)
assert abs(half_simulated / half_formula - 1) < 0.01

# The general bound on sources that are not Gaussian.
ball_time = simulated_time(lambda r: r < 15.0, ENERGY, constant_d, D_LOW)
shell_time = simulated_time(lambda r: (r > 10.0) & (r < 18.0),
                            ENERGY, constant_d, D_LOW)
limit_low = longest_time(ENERGY, D_LOW)
limit_high = longest_time(ENERGY, D_HIGH)
assert ball_time < limit_low and shell_time < limit_low

# Diffusivity falling from D_HIGH when cold towards D_LOW when hot.
D_SCALE = 0.05               # eV


def varying_d(h):
    """Integral of D over h for D = D_LOW + (D_HIGH-D_LOW)/(1+theta/D_SCALE)."""
    theta = h / HEAT_CAPACITY
    return HEAT_CAPACITY * (D_LOW * theta + (D_HIGH - D_LOW) * D_SCALE
                            * np.log1p(theta / D_SCALE))


varying_time = simulated_time(gaussian(SIGMA), ENERGY, varying_d, D_HIGH)
life_low = gaussian_life(ENERGY, SIGMA, D_LOW)
life_high = gaussian_life(ENERGY, SIGMA, D_HIGH)
assert life_high < varying_time < life_low


# Latent heat: temperature stays on a plateau while the solid melts.
def with_latent_heat(h):
    latent = ATOM_DENSITY * LATENT_PER_ATOM
    return D_LOW * (np.minimum(h, MELT_DENSITY)
                    + np.maximum(h - MELT_DENSITY - latent, 0.0))


latent_time = simulated_time(gaussian(SIGMA), ENERGY, with_latent_heat, D_LOW)
latent_coarse = simulated_time(gaussian(SIGMA), ENERGY, with_latent_heat,
                               D_LOW, dr=1.0)
# The moving melt front is resolved only to about one cell.
assert abs(latent_coarse / latent_time - 1) < 0.10
assert 1.0 < latent_time / simulated[ENERGY, SIGMA] < 5.0

# Exponential free flights: D = mean squared flight / (6 * mean flight time).
free_path_low = 3 * D_LOW / SOUND_SPEED
free_path_high = 3 * D_HIGH / SOUND_SPEED
for path, diffusivity in [(free_path_low, D_LOW), (free_path_high, D_HIGH)]:
    mean_square = quad(lambda s: s**2 * np.exp(-s / path) / path,
                       0, 60 * path)[0]
    walk_d = mean_square / (6 * path / SOUND_SPEED)
    assert abs(walk_d / diffusivity - 1) < 1e-6
assert free_path_low < SIGMA < free_path_high

widest_sigma = (ENERGY / MELT_DENSITY) ** (1 / 3) / np.sqrt(2 * np.pi)
atomic_time_ps = physical_constants["atomic unit of time"][0] * 1e12


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


print("INPUTS (round model parameters)")
show("atomic density", ATOM_DENSITY, "1/angstrom^3")
show("heat capacity per volume, k_B = 1", HEAT_CAPACITY, "1/angstrom^3")
show("temperature rise to melting", MELT_RISE, "eV")
show("latent heat per atom", LATENT_PER_ATOM, "eV")
show("sound speed", SOUND_SPEED, "angstrom/ps")
show("low diffusivity", D_LOW, "angstrom^2/ps")
show("high diffusivity", D_HIGH, "angstrom^2/ps")
show("deposited energy", ENERGY, "eV")
show("Gaussian width sigma", SIGMA, "angstrom")
print("GAUSSIAN SPIKE")
show("initial centre temperature rise", peak_density / HEAT_CAPACITY, "eV")
show("volume E/(c Delta)", ENERGY / MELT_DENSITY, "angstrom^3", 5)
show("widest sigma that melts", widest_sigma, "angstrom")
show("sigma^2/(2D), low D", SIGMA**2 / (2 * D_LOW), "ps")
show("half-cooling time, low D, formula", half_formula, "ps")
show("half-cooling time, low D, simulated", half_simulated, "ps")
show("lifetime, low D, formula", life_low, "ps")
show("lifetime, low D, simulated", simulated[ENERGY, SIGMA], "ps")
show("lifetime, high D, formula (invalid: free path too long)", life_high, "ps")
show("lifetime, sigma 5 angstrom, low D, formula",
     gaussian_life(ENERGY, 5.0, D_LOW), "ps")
show("lifetime, sigma 5 angstrom, low D, simulated",
     simulated[ENERGY, 5.0], "ps")
show("lifetime, 8000 eV and sigma 20 angstrom, low D, formula",
     gaussian_life(8000.0, 20.0, D_LOW), "ps")
show("lifetime, 8000 eV and sigma 20 angstrom, low D, simulated",
     simulated[8000.0, 20.0], "ps")
print("FOURIER'S-LAW LIMIT FOR ANY SOURCE SHAPE, NO LATENT HEAT")
show("limit, 1000 eV, low D", limit_low, "ps")
show("same limit in atomic units of time", limit_low / atomic_time_ps, "a.u.")
show("limit, 1000 eV, high D (invalid: free path too long)", limit_high, "ps")
show("limit, 10000 eV, low D", longest_time(10000.0, D_LOW), "ps")
show("limit, 10000 eV, high D (invalid: free path too long)", longest_time(10000.0, D_HIGH), "ps")
show("uniform ball, radius 15 angstrom, low D", ball_time, "ps")
show("hollow shell, radii 10 to 18 angstrom, low D", shell_time, "ps")
print("CORRECTIONS AND VALIDITY")
show("temperature scale of varying D", D_SCALE, "eV")
show("lifetime with varying D (Fourier's law inaccurate: free path too long)", varying_time, "ps")
show("time to complete freezing with latent heat, low D", latent_time, "ps", 3)
show("same on grid twice as coarse", latent_coarse, "ps", 3)
show("freezing time / lifetime without latent heat",
     latent_time / simulated[ENERGY, SIGMA], "(ratio)", 3)
show("phonon mean free path, low D", free_path_low, "angstrom")
show("phonon mean free path, high D", free_path_high, "angstrom")
show("sound crossing time sigma/v", SIGMA / SOUND_SPEED, "ps")
print("done: every assertion held")
```

Output:

```
INPUTS (round model parameters)
atomic density: 0.05 1/angstrom^3
heat capacity per volume, k_B = 1: 0.15 1/angstrom^3
temperature rise to melting: 0.12 eV
latent heat per atom: 0.5 eV
sound speed: 80 angstrom/ps
low diffusivity: 100 angstrom^2/ps
high diffusivity: 1000 angstrom^2/ps
deposited energy: 1000 eV
Gaussian width sigma: 10 angstrom
GAUSSIAN SPIKE
initial centre temperature rise: 0.4233 eV
volume E/(c Delta): 55556 angstrom^3
widest sigma that melts: 15.22 angstrom
sigma^2/(2D), low D: 0.5 ps
half-cooling time, low D, formula: 0.2937 ps
half-cooling time, low D, simulated: 0.2935 ps
lifetime, low D, formula: 0.6586 ps
lifetime, low D, simulated: 0.6584 ps
lifetime, high D, formula (invalid: free path too long): 0.06586 ps
lifetime, sigma 5 angstrom, low D, formula: 1.034 ps
lifetime, sigma 5 angstrom, low D, simulated: 1.033 ps
lifetime, 8000 eV and sigma 20 angstrom, low D, formula: 2.634 ps
lifetime, 8000 eV and sigma 20 angstrom, low D, simulated: 2.634 ps
FOURIER'S-LAW LIMIT FOR ANY SOURCE SHAPE, NO LATENT HEAT
limit, 1000 eV, low D: 1.159 ps
same limit in atomic units of time: 4.79e+04 a.u.
limit, 1000 eV, high D (invalid: free path too long): 0.1159 ps
limit, 10000 eV, low D: 5.378 ps
limit, 10000 eV, high D (invalid: free path too long): 0.5378 ps
uniform ball, radius 15 angstrom, low D: 0.9136 ps
hollow shell, radii 10 to 18 angstrom, low D: 0.689 ps
CORRECTIONS AND VALIDITY
temperature scale of varying D: 0.05 eV
lifetime with varying D (Fourier's law inaccurate: free path too long): 0.1654 ps
time to complete freezing with latent heat, low D: 1.53 ps
same on grid twice as coarse: 1.53 ps
freezing time / lifetime without latent heat: 2.33 (ratio)
phonon mean free path, low D: 3.75 angstrom
phonon mean free path, high D: 37.5 angstrom
sound crossing time sigma/v: 0.125 ps
done: every assertion held
```
